# Born mobility with completely screened impurities in a fourfold-degenerate layer

## The question

A two-dimensional electron gas has a parabolic, isotropic band of mass $m$. The number of equivalent species, spin times valley, is $g=4$. Singly charged impurities lie at random positions in the plane of the electrons, with density $n_i=10^{12}\ \mathrm{cm^{-2}}$. Scattering is elastic and conserves spin and valley. The temperature is zero unless stated otherwise.

Write $C=e^2/(4\pi\varepsilon_0)$ with $e>0$, and let $\kappa$ be the mean dielectric constant of the two surrounding media. The Fourier transform $U(q)$ of an impurity's potential energy has the dimension energy times area.

- **(a)** Find the static density response for wave numbers $q\le 2k_F$.
- **(b)** Find the screened impurity potential, and its limit when screening is complete.
- **(c)** Derive the Born mobility in that limit and evaluate it.
- **(d)** Decide whether the Born approximation is justified, and estimate its error.
- **(e)** Apply the result to a monolayer of MoS₂ on SiO₂ and size the effects that it omits.

## (a) Static response

**Model answer.** Each species fills a disc of radius $k_F$ in wave-vector space, so

$$n=g\,\frac{\pi k_F^2}{(2\pi)^2}=\frac{g k_F^2}{4\pi}.$$

With $E=\hbar^2k^2/(2m)$, this gives $n=gmE_F/(2\pi\hbar^2)$. The total density of states is therefore constant:

$$D=\frac{dn}{dE_F}=\frac{gm}{2\pi\hbar^2}.$$

A weak static potential energy $W(q)$ changes the electron density by $\delta n=-\Pi W$. The minus sign says that electrons leave regions of high potential energy. First-order perturbation theory gives

$$\Pi(q)=g\int\!\frac{d^2k}{(2\pi)^2}\,\frac{f_{\mathbf k}-f_{\mathbf k+\mathbf q}}{E_{\mathbf k+\mathbf q}-E_{\mathbf k}} .$$

In the term with $f_{\mathbf k+\mathbf q}$, substitute $\mathbf k\to-\mathbf k-\mathbf q$. It becomes equal to the first term, taken as a principal value. Since $E_{\mathbf k+\mathbf q}-E_{\mathbf k}=\hbar^2(q^2+2kq\cos\varphi)/(2m)$,

$$\Pi=\frac{2g}{4\pi^2}\,\frac{2m}{\hbar^2 q}\int_0^{k_F}\!k\,dk\;P\!\!\int_0^{2\pi}\!\frac{d\varphi}{q+2k\cos\varphi}.$$

Put $t=\tan(\varphi/2)$. The angular integral becomes

$$P\!\int_{-\infty}^{\infty}\frac{2\,dt}{(q+2k)+(q-2k)t^2}.$$

For $2k<q$ this is an arctangent integral, equal to $2\pi/\sqrt{q^2-4k^2}$. For $2k>q$, set $b=2k+q$ and $a=2k-q$. The antiderivative is then

$$\frac{1}{\sqrt{ab}}\ln\left|\frac{\sqrt b+\sqrt a\,t}{\sqrt b-\sqrt a\,t}\right| .$$

It vanishes at both infinities, and its symmetric singularities cancel in the principal value, so the integral is zero. Only states with $k<q/2$ contribute. For $q\le2k_F$,

$$\Pi=\frac{2gm}{\pi\hbar^2q}\int_0^{q/2}\frac{k\,dk}{\sqrt{q^2-4k^2}}
=\frac{2gm}{\pi\hbar^2q}\,\frac q4=D .$$

For $q>2k_F$ the upper limit is $k_F$ instead, and

$$\Pi=D\left[1-\sqrt{1-4k_F^2/q^2}\right].$$

Elastic scattering on the Fermi circle through an angle $\theta$ transfers $q=2k_F\sin(\theta/2)\le2k_F$. The full response $D$ is thus available for every such event.

## (b) Screened potential

**Model answer.** The two-dimensional Fourier transform of $1/r$ is $2\pi/q$, so an attractive impurity has the bare potential energy $-2\pi C/(\kappa q)$. The induced electrons repel other electrons and add $2\pi C\,\delta n/(\kappa q)$. In mean field, with exchange and correlation left out of the response,

$$U=-\frac{2\pi C}{\kappa q}-\frac{2\pi C}{\kappa q}\,\Pi U .$$

Multiply by $\kappa q$ and collect the terms in $U$:

$$U(q)=-\frac{2\pi C}{\kappa q+2\pi C\Pi(q)} .$$

A repulsive impurity has the opposite sign. With $\Pi=D$ and $q_{TF}=2\pi CD/\kappa$,

$$|U(q)|=\frac1D\,\frac{1}{1+q/q_{TF}} .$$

Screening is complete when $2k_F\ll q_{TF}$. Then

$$|U|\to\frac1D=\frac{2\pi\hbar^2}{gm}.$$

The potential does not vanish in this limit. Its strength is such that the linear response supplies exactly one screening electron, since $D|U|=1$. The Coulomb constant and $\kappa$ have dropped out.

## (c) Mobility

**Model answer.** For random, uncorrelated positions, the cross terms between different impurities average to zero at $q\ne0$. The scattering rates of the impurities then add.

An electric field produces a change of the distribution proportional to $\cos\varphi$. After scattering through $\theta$, with both senses equally likely, the average of $\cos(\varphi+\theta)$ is $\cos\varphi\cos\theta$. The lost fraction is $1-\cos\theta$, so the golden rule for the momentum relaxation rate reads

$$\frac1\tau=\frac{2\pi}{\hbar}n_i\int\frac{d^2k'}{(2\pi)^2}|U|^2(1-\cos\theta)\,\delta(E_{\mathbf k'}-E_{\mathbf k}).$$

The final states belong to one species, because spin and valley are conserved. Their density is $D/g=m/(2\pi\hbar^2)$. For constant $U$ the angular average of $1-\cos\theta$ is one, hence

$$\frac1\tau=\frac{2\pi}{\hbar}n_i\,\frac{m}{2\pi\hbar^2}\,U^2=\frac{n_i m U^2}{\hbar^3}.$$

Insert $U=2\pi\hbar^2/(gm)$:

$$\frac1\tau=\frac{n_im}{\hbar^3}\,\frac{4\pi^2\hbar^4}{g^2m^2}=\frac{4\pi^2\hbar n_i}{g^2m}.$$

In a steady field of strength $F$, the momentum gained per unit time, $eF$, balances the loss $mv/\tau$. Thus $\mu=v/F=e\tau/m$, and

$$\boxed{\mu=\frac{g^2}{4\pi^2}\,\frac{e}{\hbar n_i}}$$

The mass cancels because a heavier carrier has a smaller $U$ and hence a longer $\tau$, in proportion to $m$. For $g=4$ the prefactor is $16/(4\pi^2)=0.40528$. With $e/\hbar=1.51927\times10^{15}\ \mathrm{V^{-1}s^{-1}}$ and $n_i=10^{16}\ \mathrm{m^{-2}}$,

$$\mu=0.40528\times\frac{1.51927\times10^{15}}{10^{16}}\ \mathrm{\frac{m^2}{V\,s}}
=0.0616\ \mathrm{\frac{m^2}{V\,s}}=616\ \mathrm{\frac{cm^2}{V\,s}},$$

or about $620\ \mathrm{cm^2/(V\,s)}$ to two figures.

**Two other cases.** With spin degeneracy alone, $g=2$, the mobility at the same $n_i$ is four times smaller, about $154\ \mathrm{cm^2/(V\,s)}$. The species left out would have helped to screen.

Suppose instead that $g=4$, but each impurity also scatters into the second valley with the same constant matrix element. The final states double in number, and the mobility halves to about $308\ \mathrm{cm^2/(V\,s)}$. The formula therefore needs impurities whose potential is smooth on the scale of the lattice.

## (d) Is the Born approximation justified?

**Model answer.** A potential of very short range scatters mainly the $l=0$ partial wave. At large distance its free form is

$$J_0(kr)\simeq\sqrt{\frac{2}{\pi kr}}\cos\!\left(kr-\frac{\pi}{4}\right),$$

half incoming and half outgoing. Scattering multiplies the outgoing half by $e^{2i\delta_0}$. The scattered amplitude, the coefficient of $e^{ikr}/\sqrt r$, therefore obeys

$$|f|^2=\frac14\,\frac{2}{\pi k}\,|e^{2i\delta_0}-1|^2=\frac{2\sin^2\delta_0}{\pi k}.$$

It is independent of angle. Integration with the weight $1-\cos\theta$ multiplies it by $2\pi$ and gives the transport cross-section, a length: $\sigma=4\sin^2\delta_0/k$. With speed $\hbar k/m$,

$$\frac1\tau=n_i\frac{\hbar k}{m}\sigma=\frac{4\hbar n_i}{m}\sin^2\delta_0 .$$

For small $\delta_0$ this must equal the golden-rule rate $n_imU^2/\hbar^3$, so $|\delta_0|=m|U|/(2\hbar^2)$. As a test, take an attractive disc of radius $0.05/k$ with $m|U|/\hbar^2=10^{-3}$. Its partial-wave rate is 1.00026 times the golden-rule rate.

Extrapolated to the completely screened potential, the same relation gives

$$|\delta_0|=\frac{m}{2\hbar^2}\,\frac{2\pi\hbar^2}{gm}=\frac\pi g=0.785 .$$

This is not small, so the Born approximation is not justified by weakness of the potential.

An estimate beyond Born follows from counting states. In a large circular box of radius $R$, the levels of channel $l$ satisfy $kR+\delta_l(k)=\text{constant}+\pi\times\text{integer}$. The impurity therefore changes the number of levels below $k_F$ by $\delta_l(k_F)/\pi$, with phases followed continuously from zero at high energy so that bound states are counted. A singly charged attractive impurity must gather one electron:

$$\frac g\pi\sum_l\delta_l(k_F)=1 .$$

This is the Friedel sum rule. If the $l=0$ wave alone carries the sum, then $\delta_0=\pi/g$ again, now without the assumption of a weak potential. The rate contains $\sin^2(\pi/g)$ where the Born rate contains $(\pi/g)^2$, so

$$\frac{\mu_{s}}{\mu_{\rm Born}}=\frac{(\pi/4)^2}{\sin^2(\pi/4)}=\frac{\pi^2}{8}=1.234,\qquad \mu_s=760\ \mathrm{\frac{cm^2}{V\,s}} .$$

The Born value lies about 19% below this estimate. The estimate is itself approximate, since a real screened charge has a finite range and shares the sum among several partial waves. The 19% is therefore not a bound on the Born error. For a repulsive charge the range cannot even be made arbitrarily short, because a very small disc, however high its potential, displaces less than one electron. The mean-field potential is also not a contact potential: it is constant only for $q\le2k_F$ and grows beyond, where $\Pi$ falls off. For the parameters of part (e), $D|U|$ reaches about 3.8 near $q=2.8\ \mathrm{nm^{-1}}$. An attractive charge in the plane then binds an electron firmly, a case that neither linear screening nor this estimate describes. With those parameters the level is about 25 meV deep, as large as $E_F$, when the layer polarizability of part (e) is included, and a few eV deep, beyond effective-mass theory, when it is not.

## (e) Monolayer MoS₂ on SiO₂

**Model answer.** Take rough typical parameters: $m=0.5\,m_0$, $n=10^{13}\ \mathrm{cm^{-2}}$, and dielectric constants 3.9 below and 1 above, so $\kappa=2.45$. Two spins and two valleys give $g=4$. The density of states is $D=4.18\ \mathrm{eV^{-1}nm^{-2}}$, and with $n=0.1\ \mathrm{nm^{-2}}$

$$E_F=\frac nD=24\ \mathrm{meV},\qquad k_F=\sqrt{\pi n}=0.56\ \mathrm{nm^{-1}},\qquad |U|=\frac1D=0.239\ \mathrm{eV\,nm^2}.$$

The screening wave number is $q_{TF}=15.4\ \mathrm{nm^{-1}}$, so $2k_F/q_{TF}=0.073$. By this measure screening is nearly complete. The same number carries a warning. Let $r_s$ be the length $1/\sqrt{\pi n}$ divided by the effective Bohr radius $\kappa\hbar^2/(mC)$. For $g=4$ one finds $q_{TF}/(2k_F)=2r_s$, so here $r_s\approx6.9$. The electrons interact strongly, and exchange and correlation, left out of the mean-field response, weaken the screening and can lower the mobility by a factor of roughly 1.5 to 3 (at zero temperature a Hubbard local-field factor lowers it by about 36%, local exchange alone by about 45%). The transport time is $0.175\ \mathrm{ps}$. With the mean free path $\ell=\hbar k_F\tau/m$,

$$k_F\ell=\frac{\hbar k_F^2\tau}{m}=\frac{4\pi n}{g}\,\frac{g^2}{4\pi^2n_i}=\frac{gn}{\pi n_i}=12.7 .$$

This is well above one, so transport by nearly free waves between collisions is a reasonable picture. At fixed $n_i$ it fails when $n$ falls towards $n_i$, although the mobility formula itself contains no $n$.

**Finite screening.** To first order in $q/q_{TF}$, $U^2$ falls by the fraction $2q/q_{TF}$. Its average with the transport weight is

$$\frac{2}{q_{TF}}\,\frac1\pi\int_0^\pi 2k_F\sin\frac\theta2\;2\sin^2\frac\theta2\,d\theta=\frac{16}{3\pi}\,\frac{2k_F}{q_{TF}}=0.12,$$

because $1-\cos\theta=2\sin^2(\theta/2)$ and $\int_0^\pi\sin^3(\theta/2)\,d\theta=4/3$. The mobility at zero temperature thus rises by about 12%, to about $690\ \mathrm{cm^2/(V\,s)}$. The full thermal average at 10 K gives 643. Temperature is the remaining difference, apart from higher orders in $q/q_{TF}$. It already matters at 10 K, where $k_BT/E_F=0.036$, for two reasons of similar weight. It weakens the response near $q=2k_F$, and it lifts some carriers above the Fermi energy, where backscattering transfers more than $2k_F$ and is screened less well.

**Layer polarizability and distance.** The bound charge of the polarizable layer is proportional to $q^2$ times the potential, which adds a term $r_0q^2$ to the denominator. A potential varying as $e^{iqx}$ decays as $e^{-qd}$ over a distance $d$. For a charge at depth $d$ in the oxide, with the layer treated as a thin sheet on its surface,

$$|U(q)|=\frac{2\pi C\,e^{-qd}}{\kappa q+r_0q^2+2\pi C\Pi(q)} .$$

With a rough $r_0=4\ \mathrm{nm}$ and $d=0$, the mobility at 10 K becomes about 780. With $d=0.5\ \mathrm{nm}$ as well, it becomes about $2000\ \mathrm{cm^2/(V\,s)}$. These are Born values. Partial waves of the same linearly screened potential at zero temperature give, for $d=0.5\ \mathrm{nm}$, about half the Born mobility for an attractive charge and more than twice it for a repulsive one, so they are uncertain by a factor of two or more. At backscattering, the distance alone multiplies $U^2$ by $e^{-4k_Fd}=e^{-1.12}=0.33$. A small $2k_F/q_{TF}$ is therefore not sufficient for the ideal formula. One also needs $2k_Fd\ll1$ and $r_0(2k_F)^2\ll\kappa q_{TF}$.

**Spin splitting and valleys.** A splitting of 3 meV, with both spin pairs occupied, leaves the total density of states unchanged. The smaller Fermi circle, however, responds less than fully once $q$ exceeds its own diameter. Backscattering on the larger circle reaches such $q$ and is screened less well. In the complete-screening limit at zero temperature the mobility falls from 616 to 573, or 7%. For charges at $d=0.5\ \mathrm{nm}$, the squared potential at the intervalley wave number $13.3\ \mathrm{nm^{-1}}$ is about $10^{-8}$ of its value at $\sqrt2\,k_F$, so this model gives negligible intervalley scattering for such remote charges. For in-plane charges the ratio is about $3\times10^{-3}$ with $r_0=4\ \mathrm{nm}$, but about 1.5 with $r_0=0$, so in the ideal in-plane model valley conservation is an assumption, not a consequence. Atomic defects in the layer are a different matter.

**Room temperature.** At 300 K, $k_BT=25.9\ \mathrm{meV}$ exceeds $E_F$. The long-wavelength response is $D$ times the occupation at the band bottom, $1-e^{-E_F/k_BT}=0.604$. This alone raises $U^2$ at small $q$ by a factor $1/0.604^2\approx2.7$, and the response at larger $q$ is weaker still. For in-plane charges with $r_0=0$, the calculated mobility drops from 643 at 10 K to $121\ \mathrm{cm^2/(V\,s)}$. With $r_0=4\ \mathrm{nm}$ and $d=0.5\ \mathrm{nm}$ it is about 1400, against about 2000 at 10 K.

Phonons are absent from these values. With a deformation potential of 3 eV, an elastic modulus of 130 N/m and a sound speed of 6500 m/s, all rough, acoustic phonons alone would give about $1200\ \mathrm{cm^2/(V\,s)}$ at 300 K. They therefore compete with remote impurities. At 10 K the same estimate, which overstates the scattering about tenfold by ignoring Pauli blocking, gives about 15,000, so acoustic phonons are minor there. A 48 meV optical mode has thermal occupation 0.185 at 300 K and is frozen out at 10 K; its scattering rate has not been calculated.

**Comparison with real devices.** Oxide-supported MoS₂ monolayers at room temperature often show mobilities of roughly some tens of $\mathrm{cm^2/(V\,s)}$, well below 616. The chosen $n_i$ is on the clean side for such samples, and the ideal mobility varies as $1/n_i$. Real devices also break the assumptions of zero temperature and of charges in the electron plane. In the model these act in opposite directions: with in-plane charges, heating the electrons from 10 K to 300 K lowers the mobility about fivefold, while the layer's polarizability and a depth of 0.5 nm together raise it about threefold at 10 K. Exchange and correlation in the screening, optical and substrate phonons, atomic defects, correlated impurity positions and the thickness of the electron layer remain outside the estimate. The value 616 is thus a reference for one limit of impurity scattering, not a forecast for a transistor. The numerical output lists the parameters and the main computed values.

## Values computed for the example and the checks

```
Rough MoS2/SiO2 parameters; mobilities in cm2/(V s)
degeneracy g = 4; mass = 0.5 m0
carrier density = 1.0e+13 cm^-2
impurity density = 1.0e+12 cm^-2
oxide and top dielectric constants = 3.9, 1.0
mean dielectric constant = 2.45
e/hbar = 1.51927e+15 1/(V s)
g^2/(4 pi^2) = 0.40528
density of states D = 4.1773 1/(eV nm2)
Fermi energy = 23.94 meV
Fermi wave number = 0.5605 1/nm
screening wave number = 15.43 1/nm
2 k_F/q_TF = 0.0727
completely screened |U| = 0.2394 eV nm2
transport time = 0.1750 ps
k_F times mean free path = 12.73
IDEAL BORN MOBILITY = 615.7 cm2/(V s)
ideal Born mobility = 0.06157 m2/(V s)
s-wave phase pi/g = 0.7854 rad
unitary s-wave estimate = 759.6
unitary/Born mobility ratio = 1.2337
finite screening, 10 K = 642.7
layer polarizability length = 4.0 nm
plus layer polarizability, 10 K = 776.0
impurity depth = 0.5 nm
plus impurity depth, 10 K = 1955.3
thermal energy, 10 K and 300 K = 0.862, 25.85 meV
finite screening only, 300 K = 121.3
layer and depth included, 300 K = 1447.3
spin splitting = 3.0 meV
density to fill upper spin pair = 6.27e+11 cm^-2
ideal mobility with splitting, 0 K = 572.9
lattice constant = 0.316 nm
intervalley wave number = 13.26 1/nm
remote inter/intravalley strength = 1.3e-08
elastic modulus = 130 N/m; sound = 6500 m/s
acoustic deformation potential = 3.0 eV
acoustic mobility lower estimate, 10 K = 15244
acoustic-only mobility estimate, 300 K = 1228
optical phonon energy = 48 meV
optical occupation, 10 K = 6.4e-25
optical occupation, 300 K = 0.185
test: largest limit error = 2.4e-03
test: largest response error = 4.5e-14
test: weak-disc/golden-rule rate = 1.00026
test: box and matching phases = 0.9720, 0.9718 rad
test: Poisson/formula potential = 1.00000
```
